# Polysilicon depletion and flat-band voltage: comment on an argument: test program

```python
"""
Result under test: in a poly-Si / HfO2 / SiO2 / Si stack without dielectric or
interface charge, and with carriers treated classically, zero band bending in
the body implies zero field and zero
bending in the gate, so gate depletion leaves the flat-band voltage alone.
At threshold the gate bending psi_p adds to the gate voltage.
  psi_s : body surface potential minus body bulk potential
  psi_p : gate bulk potential minus gate surface potential
  D     : electric displacement from gate to body (C/m2)
The reference side is a finite-volume Poisson solution of the whole stack.
Internal units are SI; doping is signed, donors positive.
"""
import numpy as np
from math import gamma
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

q, k_B, hbar, m0 = const.e, const.k, const.hbar, const.m_e
T = 300.0
Vt = k_B * T / q
eps_si, eps_ox, eps_hk = [r * const.epsilon_0 for r in (11.7, 3.9, 20.0)]
ni, NA, NP = 1e16, 1e24, 5e25
HK_NM, IL_NM, CELL_NM = 3.0, 1.0, 0.05
m_long, m_tran = 0.916, 0.190        # silicon electron masses / m0


def graded(total_nm):
    """Cell widths growing by 2 percent from 0.02 nm at the interface."""
    count = int(np.log(1 + total_nm) / np.log(1.02)) + 1
    widths = 0.02 * 1.02 ** np.arange(count)
    return widths * total_nm / widths.sum()


class Stack:
    """sheets: (distance from body in nm, charge in C/m2) pairs.
    metal: ideal gate of the same work function that cannot bend.
    dark: electrons kept off the gate wall by their wave nature."""

    def __init__(self, gate=NP, body=-NA, metal=False, il_nm=IL_NM,
                 sheets=(), dark=False):
        self.gate, self.body = gate, body
        h_gate = np.array([]) if metal else graded(15.0)[::-1]
        h_hk = np.full(round(HK_NM / CELL_NM), CELL_NM)
        h_il = np.full(round(il_nm / CELL_NM), CELL_NM)
        h_body = graded(400.0)
        h = np.concatenate([h_gate, h_hk, h_il, h_body]) * 1e-9
        eps = np.concatenate([np.full(len(h_gate), eps_si),
                              np.full(len(h_hk), eps_hk),
                              np.full(len(h_il), eps_ox),
                              np.full(len(h_body), eps_si)])
        self.c = eps / h
        self.ig = ig = len(h_gate)
        self.ib = ib = ig + len(h_hk) + len(h_il)
        nodes = len(h) + 1
        self.vol_g, self.vol_b = np.zeros(nodes), np.zeros(nodes)
        self.vol_g[:ig] += h[:ig] / 2
        self.vol_g[1:ig + 1] += h[:ig] / 2
        self.vol_b[ib:-1] += h[ib:] / 2
        self.vol_b[ib + 1:] += h[ib:] / 2
        self.sheet = np.zeros(nodes)
        for distance, charge in sheets:
            self.sheet[ib - round(distance / CELL_NM)] += charge
        self.weight = np.ones(nodes)
        if dark:
            x = np.concatenate([[0.0], np.cumsum(h)])
            depth2 = (x[ig] - x[:ig + 1]) ** 2
            for share, mass in ((1 / 3, m_long), (2 / 3, m_tran)):
                length2 = hbar ** 2 / (2 * mass * m0 * k_B * T)
                self.weight[:ig + 1] -= share * np.exp(-depth2 / length2)

    def solve(self, v):
        """Return psi_s, psi_p and D next to the gate at gate voltage v."""
        c, ig, ib = self.c, self.ig, self.ib
        left = v + Vt * np.arcsinh(self.gate / (2 * ni))
        right = Vt * np.arcsinh(self.body / (2 * ni))
        phi = np.full(len(c) + 1, right)
        phi[:ig + 1] = left
        phi[ig:ib + 1] = np.linspace(left, right, ib - ig + 1)
        for _ in range(800):
            n_g = ni * self.weight * np.exp((phi - v) / Vt)
            p_g = ni * np.exp(-(phi - v) / Vt)
            n_b, p_b = ni * np.exp(phi / Vt), ni * np.exp(-phi / Vt)
            charge = q * (self.vol_g * (self.gate + p_g - n_g)
                          + self.vol_b * (self.body + p_b - n_b))
            charge = charge + self.sheet
            screen = q / Vt * (self.vol_g * (n_g + p_g)
                               + self.vol_b * (n_b + p_b))
            flux = c * np.diff(phi)
            residual = flux[1:] - flux[:-1] + charge[1:-1]
            band = np.zeros((3, len(phi) - 2))
            band[0, 1:] = c[1:-1]
            band[1] = -(c[1:] + c[:-1]) - screen[1:-1]
            band[2, :-1] = c[1:-1]
            step = solve_banded((1, 1), band, -residual)
            phi[1:-1] += np.clip(step, -2 * Vt, 2 * Vt)
            if np.max(np.abs(step)) < 1e-10:
                D = c[ig] * (phi[ig] - phi[ig + 1])
                return phi[ib] - phi[-1], phi[0] - phi[ig], D
        raise RuntimeError("Poisson iteration did not converge")

    def voltage_at(self, psi_s):
        return brentq(lambda v: self.solve(v)[0] - psi_s,
                      -2.5, 2.5, xtol=1e-9)

    def flat_band(self):
        return self.voltage_at(0.0)

    def threshold(self):
        bend = 2 * Vt * np.log(abs(self.body) / ni)
        return self.voltage_at(-np.sign(self.body) * bend)

    def capacitance(self, v, dv=1e-3):
        return (self.solve(v + dv)[2] - self.solve(v - dv)[2]) / (2 * dv)


def depleted_drop(D, doping):
    """Derived gate bending for majority carriers pushed away."""
    u = D ** 2 / (2 * q * eps_si * doping)
    return brentq(lambda y: y - Vt * (1 - np.exp(-y / Vt)) - u,
                  0.0, u + 2 * Vt)


# Flat band: real gate against ideal gate and derived value
poly, ideal = Stack(), Stack(metal=True)
phi_ms = -Vt * np.log(NP * NA / ni ** 2)
vfb, vfb_ideal = poly.flat_band(), ideal.flat_band()
_, gate_fb, D_fb = poly.solve(vfb)
assert abs(vfb - phi_ms) < 1e-6 and abs(vfb - vfb_ideal) < 1e-6
assert abs(gate_fb) < 1e-6 and abs(D_fb / eps_si) < 1e3

# Threshold: real gate against ideal gate and derived values
C_ox = 1 / (HK_NM * 1e-9 / eps_hk + IL_NM * 1e-9 / eps_ox)
two_phi_F = 2 * Vt * np.log(NA / ni)
D_T = np.sqrt(2 * q * eps_si * NA * two_phi_F)
drop_full_depletion = two_phi_F * NA / NP
drop_T = depleted_drop(D_T, NP)
vt, vt_ideal = poly.threshold(), ideal.threshold()
_, gate_T, D_num = poly.solve(vt)
assert abs(D_num / D_T - 1) < 3e-3
assert abs(gate_T - drop_T) < 5e-4
assert abs((vt - vt_ideal) - gate_T) < 1e-6
assert abs(vt - (phi_ms + two_phi_F + D_T / C_ox + drop_T)) < 1e-3
assert vt > vt_ideal > 0

# Mirror p-channel device; n-channel device with negative threshold
vt_p = Stack(gate=-NP, body=NA).threshold()
vt_p_ideal = Stack(gate=-NP, body=NA, metal=True).threshold()
assert vt_p < vt_p_ideal < 0 and abs(vt_p + vt) < 1e-6
NA_low = 1e23
vt_low = Stack(body=-NA_low).threshold()
vt_low_ideal = Stack(body=-NA_low, metal=True).threshold()
assert vt_low_ideal < vt_low < 0

# p+ gate on p body: gate is accumulated, not depleted, at threshold
p_gate = Stack(gate=-NP)
drop_acc = p_gate.solve(p_gate.threshold())[1]
acc_formula = brentq(lambda y: Vt * (np.exp(y / Vt) - 1) - y
                     - drop_full_depletion, 0.0, 0.3)
assert abs(drop_acc - acc_formula) < 5e-4 and drop_acc < gate_T

# Lower gate doping moves the Fermi level but leaves the gate flat
NP_low = 1e25
light = Stack(gate=NP_low)
vfb_light = light.flat_band()
assert abs(light.solve(vfb_light)[1]) < 1e-6
assert abs(vfb_light - vfb - Vt * np.log(NP / NP_low)) < 1e-6

# Sheet charge at the body interface, for two oxide thicknesses
Q_sheet = -q * 2e16
charged = Stack(sheets=[(0.0, Q_sheet)])
vfb_charged = charged.flat_band()
gate_charged = charged.solve(vfb_charged)[1]
assert abs(gate_charged - depleted_drop(-Q_sheet, NP)) < 3e-4
assert abs(vfb_charged - (phi_ms - Q_sheet / C_ox + gate_charged)) < 1e-5
vfb_thick = Stack(il_nm=2.0, sheets=[(0.0, Q_sheet)]).flat_band()
eot_nm = eps_ox / C_ox * 1e9
intercept = vfb_charged - (vfb_thick - vfb_charged) * eot_nm
assert abs(intercept - (phi_ms + gate_charged)) < 1e-5
assert abs(Stack(il_nm=2.0).flat_band() - vfb) < 1e-6

# The same charge at the gate interface: no dielectric field, gate bends
gate_side = Stack(sheets=[(HK_NM + IL_NM, Q_sheet)])
vfb_gate_side = gate_side.flat_band()
_, bend_gate_side, D_gate_side = gate_side.solve(vfb_gate_side)
assert abs(D_gate_side / eps_ox) < 1e3
assert abs(vfb_gate_side - vfb - bend_gate_side) < 1e-6
assert abs(bend_gate_side - depleted_drop(-Q_sheet, NP)) < 3e-4

# Neutral dipole layer inside HfO2
dipole_V = 0.2
sigma = dipole_V * eps_hk / 0.5e-9
pair = [(2.5, sigma), (2.0, -sigma)]
dipole = Stack(sheets=pair)
vfb_dipole = dipole.flat_band()
assert abs(vfb_dipole - vfb - dipole_V) < 1e-6
assert abs(dipole.solve(vfb_dipole)[1]) < 1e-6
assert abs(dipole.threshold() - vt - dipole_V) < 1e-6

# Flat-band capacitance and the false shift read from it
L_body = np.sqrt(eps_si * Vt / (q * NA))
L_gate = np.sqrt(eps_si * Vt / (q * NP))
C_fb, C_fb_ideal = poly.capacitance(vfb), ideal.capacitance(vfb)
C_series_ideal = 1 / (1 / C_ox + L_body / eps_si)
C_series = 1 / (1 / C_series_ideal + L_gate / eps_si)
assert abs(C_fb / C_series - 1) < 5e-3
assert abs(C_fb_ideal / C_series_ideal - 1) < 5e-3
v_read = brentq(lambda v: poly.capacitance(v) - C_fb_ideal,
                vfb - 0.5, vfb, xtol=1e-7)
assert v_read < vfb - 1e-3
gate_share = (poly.solve(vfb + 1e-3)[1] - poly.solve(vfb - 1e-3)[1]) / 2e-3
assert abs(gate_share / (C_series * L_gate / eps_si) - 1) < 1e-2

# Neglected effect: Fermi-Dirac statistics in the gate
m_valley = (m_long * m_tran ** 2) ** (1 / 3) * m0
Nc = 12 * (m_valley * k_B * T / (2 * np.pi * hbar ** 2)) ** 1.5


def fermi(order, eta):
    top = max(eta, 0.0) + 45.0
    value = quad(lambda x: x ** order * expit(eta - x), 0, top, limit=200)[0]
    return value / gamma(order + 1)


def degenerate_gate(doping, D):
    eta = brentq(lambda e: Nc * fermi(0.5, e) - doping, -15, 15)
    full = fermi(1.5, eta)
    u = D ** 2 / (2 * q * eps_si * doping)
    drop = brentq(lambda y: y - u - Vt * Nc / doping
                  * (full - fermi(1.5, eta - y / Vt)), 0.0, u + 0.5)
    return eta, drop


D_test = np.sqrt(2 * q * eps_si * 1e23 * 0.02)
assert abs(degenerate_gate(1e23, D_test)[1]
           - depleted_drop(D_test, 1e23)) < 2e-4
eta_gate, drop_FD = degenerate_gate(NP, D_T)
fermi_shift = Vt * (eta_gate - np.log(NP / Nc))


# Neglected effect: confinement of the inversion layer, triangular well
def quantum_ratio(field):
    """Quantum over classical sheet density at equal surface potential."""
    j = np.arange(1, 12001)
    zeros = (3 * np.pi * (4 * j - 1) / 8) ** (2 / 3)
    total = 0.0
    for valleys, m_z, m_2d in ((2, m_long, m_tran),
                               (4, m_tran, np.sqrt(m_long * m_tran))):
        scale = ((hbar * q * field) ** 2 / (2 * m_z * m0)) ** (1 / 3)
        states = valleys * m_2d * m0 * k_B * T / (np.pi * hbar ** 2)
        total += states * np.exp(-zeros * scale / (k_B * T)).sum()
    return total / (Nc * Vt / field)


assert abs(quantum_ratio(1e5) - 1) < 0.02
F_body = D_T / eps_si
confinement = -Vt * np.log(quantum_ratio(F_body))

# Neglected effect: electrons kept off the gate wall. Rough: the local weight
# needs a potential that varies slowly over 1.3 to 2.8 nm, but the gate screens
# within about 0.6 nm. A self-consistent Schroedinger-Poisson solution with a
# hard wall gives -85 mV at flat band and a rise of 72 mV.
dark = Stack(dark=True)
vfb_dark = dark.flat_band()
_, bend_dark, D_dark = dark.solve(vfb_dark)
assert abs(D_dark / eps_si) < 1e3 and bend_dark < -1e-3
assert abs(vfb_dark - vfb - bend_dark) < 1e-6
dark_rise = dark.solve(dark.threshold())[1] - bend_dark
assert dark_rise > 0

# Neglected effect: tunnelling at flat band, rough barriers and masses
barriers = ((IL_NM, 3.1, 0.5), (HK_NM, 1.5, 0.17))   # nm, eV, mass/m0
exponent = sum(2 * t * 1e-9 * np.sqrt(2 * m * m0 * b * q) / hbar
               for t, b, m in barriers)
supply = q * NP * np.sqrt(k_B * T / (2 * np.pi * 0.26 * m0))
J_tunnel = supply * np.exp(-exponent)
mobility, gate_height = 30e-4, 100e-9
ohmic_drop = J_tunnel * gate_height / (q * NP * mobility)


def show(label, value, unit, form=".1f"):
    print(f"{label}: {value:{form}} {unit}")


show("Temperature", T, "K", ".0f")
show("Thermal voltage", Vt * 1e3, "mV", ".2f")
show("Intrinsic density", ni / 1e6, "cm^-3", ".1e")
show("Body doping N_A", NA / 1e6, "cm^-3", ".1e")
show("Gate doping N_P", NP / 1e6, "cm^-3", ".1e")
print(f"HfO2 {HK_NM} nm, k={eps_hk/const.epsilon_0:.1f}; "
      f"SiO2 {IL_NM} nm, k={eps_ox/const.epsilon_0:.1f}; "
      f"Si k={eps_si/const.epsilon_0:.1f}")
show("Equivalent oxide thickness", eot_nm, "nm", ".3f")
show("C_ox", C_ox * 100, "uF/cm2", ".3f")
show("phi_ms, formula", phi_ms, "V", ".4f")
show("V_FB, Poisson, poly gate", vfb, "V", ".4f")
show("V_FB, Poisson, ideal gate", vfb_ideal, "V", ".4f")
show("2 phi_F", two_phi_F, "V", ".4f")
show("D at threshold, formula", D_T * 100, "uC/cm2", ".4f")
show("D at threshold, Poisson", D_num * 100, "uC/cm2", ".4f")
show("D_T/C_ox", D_T / C_ox, "V", ".4f")
show("Gate drop, full depletion", drop_full_depletion * 1e3, "mV")
show("Gate drop, with V_t term", drop_T * 1e3, "mV")
show("Gate drop, Poisson", gate_T * 1e3, "mV")
show("V_T, ideal gate", vt_ideal, "V", ".4f")
show("V_T, poly gate", vt, "V", ".4f")
print("Bias table: V_G (V), psi_s (V), psi_p (mV), SiO2 field (MV/cm)")
for v in (vfb - 0.5, vfb, vt, 1.2):
    s, p, D = poly.solve(v)
    print(f"  {v:7.3f} {s + 0.0:8.4f} {p*1e3:8.2f} {D/eps_ox/1e8:8.3f}")
loss = 1 - poly.solve(1.2)[2] / ideal.solve(1.2)[2]
show("Gate charge lost at 1.2 V against ideal gate", loss * 100, "%")
print(f"p-channel V_T: ideal {vt_p_ideal:.4f} V, poly {vt_p:.4f} V")
print(f"N_A={NA_low/1e6:.0e} cm^-3: V_T ideal {vt_low_ideal:.4f} V, "
      f"poly {vt_low:.4f} V")
show("p+ gate on p body, drop at threshold", drop_acc * 1e3, "mV")
print(f"V_FB at N_P={NP_low/1e6:.0e} cm^-3: {vfb_light:.4f} V")
show("Sheet charge number (negative)", -Q_sheet / q / 1e4, "cm^-2", ".1e")
show("V_FB, sheet at body interface", vfb_charged, "V", ".4f")
show("-Q/C_ox of that sheet", -Q_sheet / C_ox * 1e3, "mV")
show("Gate bending at that flat band", gate_charged * 1e3, "mV")
show("V_FB extrapolated to zero EOT", intercept, "V", ".4f")
show("V_FB, same sheet at gate interface", vfb_gate_side, "V", ".4f")
show("V_FB with 0.2 V dipole layer", vfb_dipole, "V", ".4f")
print(f"Debye lengths: body {L_body*1e9:.2f} nm, gate {L_gate*1e9:.3f} nm")
show("C at flat band, ideal gate", C_fb_ideal * 100, "uF/cm2", ".4f")
show("C at flat band, poly gate", C_fb * 100, "uF/cm2", ".4f")
show("Gate share of a small step at flat band", gate_share * 100, "%")
show("False V_FB shift from ideal-gate C, classical", (v_read - vfb) * 1e3, "mV")
show("Fermi-Dirac: gate drop at threshold", drop_FD * 1e3, "mV")
show("Fermi-Dirac: V_FB change", -fermi_shift * 1e3, "mV")
show("Confinement: extra psi_s for equal charge", confinement * 1e3, "mV")
show("Gate dark layer, rough: V_FB change", bend_dark * 1e3, "mV")
show("Gate dark layer, rough: psi_p rise, V_FB to V_T", dark_rise * 1e3, "mV")
show("Tunnel current at flat band, rough", J_tunnel / 1e4, "A/cm2", ".0e")
show("Its ohmic drop in 100 nm gate, rough", ohmic_drop, "V", ".0e")
show("SiO2 field at threshold", D_T / eps_ox / 1e8, "MV/cm", ".2f")
show("HfO2 field at threshold", D_T / eps_hk / 1e8, "MV/cm", ".2f")
print("no test failed")
```

Running it gives:

```
Temperature: 300 K
Thermal voltage: 25.85 mV
Intrinsic density: 1.0e+10 cm^-3
Body doping N_A: 1.0e+18 cm^-3
Gate doping N_P: 5.0e+19 cm^-3
HfO2 3.0 nm, k=20.0; SiO2 1.0 nm, k=3.9; Si k=11.7
Equivalent oxide thickness: 1.585 nm
C_ox: 2.179 uF/cm2
phi_ms, formula: -1.0536 V
V_FB, Poisson, poly gate: -1.0536 V
V_FB, Poisson, ideal gate: -1.0536 V
2 phi_F: 0.9524 V
D at threshold, formula: 0.5623 uC/cm2
D at threshold, Poisson: 0.5623 uC/cm2
D_T/C_ox: 0.2581 V
Gate drop, full depletion: 19.0 mV
Gate drop, with V_t term: 39.2 mV
Gate drop, Poisson: 39.2 mV
V_T, ideal gate: 0.1570 V
V_T, poly gate: 0.1962 V
Bias table: V_G (V), psi_s (V), psi_p (mV), SiO2 field (MV/cm)
   -1.554  -0.1116   -33.80   -2.237
   -1.054  -0.0000    -0.00   -0.000
    0.196   0.9524    39.23    1.628
    1.200   1.1072   253.71    5.632
Gate charge lost at 1.2 V against ideal gate: 21.2 %
p-channel V_T: ideal -0.1570 V, poly -0.1962 V
N_A=1e+17 cm^-3: V_T ideal -0.0843 V, poly -0.0744 V
p+ gate on p body, drop at threshold: 26.1 mV
V_FB at N_P=1e+19 cm^-3: -1.0119 V
Sheet charge number (negative): 2.0e+12 cm^-2
V_FB, sheet at body interface: -0.8863 V
-Q/C_ox of that sheet: 147.1 mV
Gate bending at that flat band: 20.2 mV
V_FB extrapolated to zero EOT: -1.0334 V
V_FB, same sheet at gate interface: -1.0334 V
V_FB with 0.2 V dipole layer: -0.8536 V
Debye lengths: body 4.09 nm, gate 0.578 nm
C at flat band, ideal gate: 1.1714 uF/cm2
C at flat band, poly gate: 1.0996 uF/cm2
Gate share of a small step at flat band: 6.1 %
False V_FB shift from ideal-gate C, classical: -26.8 mV
Fermi-Dirac: gate drop at threshold: 45.3 mV
Fermi-Dirac: V_FB change: -16.3 mV
Confinement: extra psi_s for equal charge: 80.0 mV
Gate dark layer, rough: V_FB change: -65.6 mV
Gate dark layer, rough: psi_p rise, V_FB to V_T: 59.3 mV
Tunnel current at flat band, rough: 2e-05 A/cm2
Its ohmic drop in 100 nm gate, rough: 9e-13 V
SiO2 field at threshold: 1.63 MV/cm
HfO2 field at threshold: 0.32 MV/cm
no test failed
```
